The field scale that dissolves a GaAs exciton, compared with junction fields

Suppose the light absorption of a GaAs p-n junction is computed with the exciton line of field-free GaAs. The calculation then contains a sharp bound state in the depletion region, where the field may have pulled electron and hole apart before any such state could be resolved. To know whether the line may be kept, one needs the field at which an exciton stops being a bound object.

**The estimate**

An exciton is an electron and a hole bound by their Coulomb attraction, −C/r, weakened by the crystal's relative permittivity ε:

C = e²/(4πε₀ε).

Confining the pair to a distance r costs a kinetic energy of about ħ²/(2μr²), where μ is the reduced mass. The sum ħ²/(2μr²) − C/r has zero slope when −ħ²/(μr³) + C/r² = 0, so

a_B = ħ²/(μC).

Since ħ²/μ = C a_B, the energy there is C/(2a_B) − C/a_B = −C/(2a_B), and the binding energy is E_b = C/(2a_B).

Rough typical values for GaAs are m_e = 0.067 m₀, a heavy-hole mass m_h = 0.45 m₀ and a static ε = 12.9. They give μ = m_e m_h/(m_e + m_h) = 0.0583 m₀ and C = 0.1116 eV nm. With ħ²/m₀ = 0.0762 eV nm²,

a_B = 0.0762/(0.0583 × 0.1116) = 11.7 nm,
E_b = 0.1116/(2 × 11.7) eV = 4.77 meV.

The field F_I that drops one binding energy over one Bohr radius follows from eF_I a_B = E_b:

F_I = 4.77 mV / 11.7 nm = 0.41 mV/nm = 4.1 kV/cm.

A junction doped with 10¹⁷ cm⁻³ on each side drops about 1.27 V over about 190 nm, an average of 67 kV/cm. The exciton scale is far smaller. It remains to justify the formulas, to find what happens to the exciton at F_I, and to see when "far smaller" fails.

**The pair in a uniform field**

Take isotropic parabolic bands and a field F along +z. The electron has field energy +eFz_e and the hole −eFz_h, so

H = −(ħ²/2m_e)∇_e² − (ħ²/2m_h)∇_h² − C/|r_e − r_h| + eF(z_e − z_h).

Use the relative position r = r_e − r_h and the centre of mass R, with M = m_e + m_h. Then

∇_e = ∇_r + (m_e/M)∇_R,  ∇_h = −∇_r + (m_h/M)∇_R.

In ∇_e²/m_e + ∇_h²/m_h the cross terms are +2/M and −2/M and cancel. The remainder is ∇_r²/μ + ∇_R²/M. The field acts on r alone, because the pair is neutral:

[−(ħ²/2μ)∇² − C/r + eFz]ψ = Eψ.

At F = 0 try ψ = exp(−r/a). Its Laplacian is ψ″ + (2/r)ψ′ = [1/a² − 2/(ar)]ψ. The terms in 1/r cancel if ħ²/(μa) = C, which gives a = a_B. The constant terms give E = −ħ²/(2μa_B²) = −C/(2a_B). The function has no node, so this is the ground state, and the minimized estimate agrees with it. Dividing E_b by e a_B,

F_I = C/(2e a_B²) = μ²C³/(2eħ⁴).

Hence F_I varies as μ²/ε³: light carriers and strong screening make fragile excitons. The Coulomb field at distance a_B is C/(e a_B²) = 2F_I = 8.15 kV/cm, so at F_I the applied field is half the binding field there.

**Where the barrier goes**

Let s = −z be the distance along the downhill direction. On that axis

V(s) = −C/s − eFs.

The slope C/s² − eF vanishes at s = √(C/eF), where V = −2√(CeF). The barrier top meets the unshifted level −E_b when 4CeF = E_b². With C = 2E_b a_B this gives

F = E_b/(8e a_B) = F_I/8 = 0.51 kV/cm.

This is not yet free escape. At this field the top lies at s = 4a_B. A sideways displacement ρ raises the potential there by Cρ²/(2s³), a spring with ω² = C/(μs³). Its zero-point energy for two sideways directions is ħω. Using ħ²/μ = C a_B,

ħω = √(C²a_B/(64a_B³)) = C/(8a_B) = E_b/4.

In this harmonic estimate the passage costs an extra quarter of the binding energy. The true sideways potential rises more slowly than the spring, so the actual cost is somewhat smaller. At F_I, by contrast, the top has sunk to −2√2 E_b = −2.8E_b, far below the original level.

**How fast the exciton ionizes**

A rate requires the wave equation with an outgoing wave. Measure length in a_B, energy in C/a_B = 2E_b and field in C/(e a_B²) = 2F_I. With f = F/(2F_I) and w = E/(2E_b),

−½∇²ψ − ψ/r + fzψ = wψ.

Introduce ξ = r + z and η = r − z. Then |∇ξ|² = 2 + 2z/r = 2ξ/r, likewise |∇η|² = 2η/r, while ∇ξ·∇η = 0 and ∇²ξ = ∇²η = 2/r. For a state symmetric about the z axis the chain rule gives

∇²ψ = (2/r)[∂_ξ(ξ∂_ξψ) + ∂_η(η∂_ηψ)].

Multiply the wave equation by r, using r = (ξ + η)/2 and zr = (ξ² − η²)/4. With ψ = u(ξ)v(η) it separates:

−(ξu′)′ + (fξ²/4 − wξ/2)u = Z₁u,
−(ηv′)′ − (fη²/4 + wη/2)v = Z₂v,  Z₁ + Z₂ = 1.

At large ξ, u decays as exp(−√f ξ^(3/2)/3). At large η, v″ ≈ −(fη/4)v, and the outgoing wave is exp(+i√f η^(3/2)/3), apart from slower factors. Replace both coordinates by themselves times e^(iθ), with 0 < θ < π/3. The exponents acquire a factor e^(3iθ/2), whose real and imaginary parts are both positive, so both functions now decay. They can be expanded in ordinary decaying functions, here exp(−x/2) times Laguerre polynomials, and a matrix eigenvalue gives E = E_r − iΓ/2. While Γ is small beside E_b, the probability of finding the pair still bound falls as |exp(−iEt/ħ)|² = exp(−Γt/ħ), so the ionization time is ħ/Γ. Once Γ is comparable with E_b, the decay is not purely exponential and ħ/Γ is only a time scale.

The results for the GaAs parameters are:

F = 0.10 F_I = 0.41 kV/cm: Γ = 0.00074 meV, ħ/Γ = 890 ps
F = 0.125 F_I = 0.51 kV/cm: Γ = 0.0071 meV, ħ/Γ = 93 ps
F = 0.25 F_I = 1.02 kV/cm: Γ = 0.33 meV, ħ/Γ = 2 ps
F = 0.50 F_I = 2.04 kV/cm: Γ = 1.8 meV, ħ/Γ = 0.36 ps
F = F_I = 4.07 kV/cm: Γ = 5.3 meV, ħ/Γ = 0.12 ps

They were computed with 22 functions per coordinate and θ = 0.55. A repeat with 19 functions and θ = 0.65 changed these widths by less than 0.5 percent.

At F_I the width is 1.12 times the binding energy, so the sharp line is gone, although a broad maximum can remain in the absorption. Thus F_I marks the loss of a sharp bound state, not the onset of ionization. If some other process would end the exciton in 1 ns, ionization already competes equally at about one tenth of F_I.

The steep rise at low field is tunnelling. For w ≈ −1/2, and dropping the Z₂ term, v decays under the barrier at the rate ½√(1 − fη) until η = 1/f. The probability therefore contains

exp[−∫₀^(1/f) √(1 − fη) dη] = exp[−2/(3f)] = exp[−4F_I/(3F)].

From 0.10 to 0.125 F_I this factor alone grows 14 times. The computed width grows 9.6 times. The weak-field prefactor, proportional to 1/F, brings the 14 down to 11.5; the rest comes from corrections of higher order in the field.

**The junction field**

Consider an abrupt junction with doping N on both sides, at 300 K and zero bias. Summing Boltzmann factors over the electron states, two spins per wave vector, gives n = N_c exp[−(E_c − E_F)/kT], where the Gaussian integral is

N_c = 2∫d³k/(2π)³ exp[−ħ²k²/(2m_e kT)] = 2[m_e kT/(2πħ²)]^(3/2).

Holes obey the same law with m_h and N_v. In the product np the Fermi level cancels, leaving n_i² = N_c N_v exp(−E_g/kT). With N_c = 4.35×10¹⁷ cm⁻³, N_v = 7.58×10¹⁸ cm⁻³, E_g = 1.42 eV and kT = 25.85 meV, n_i = 2.15×10⁶ cm⁻³.

Measure the potential φ from the point where n = p = n_i. Then n = n_i exp(eφ/kT), and the neutral n side sits at φ = (kT/e)ln(N/n_i). The p side sits equally far below zero, so

V_bi = 2(kT/e)ln(N/n_i) = 1.27 V for N = 10¹⁷ cm⁻³.

If all carriers have left a layer of thickness d on each side, the field rises linearly to F_peak = eNd/(ε₀ε). The voltage is the area of a triangle with base 2d, V_bi = F_peak d. Eliminating d,

F_peak = √[eN V_bi/(ε₀ε)].

The total width is 2d = 190 nm, so F_peak = 2 × 1.27 V/190 nm ≈ 134 kV/cm.

The layer's edges are not really empty. Let χ be the potential drop from the neutral n side. The charge density there is eN[1 − exp(−eχ/kT)], with holes neglected. Multiplying χ″ = (charge density)/(ε₀ε) by 2χ′ and integrating from χ = 0 to V_bi/2 gives

F_peak² = (2eN/ε₀ε)[V_bi/2 − (kT/e)(1 − exp(−eV_bi/2kT))].

The last exponential is negligible, so V_bi is replaced by V_bi − 2kT/e. The peak drops by 2 percent to 131 kV/cm, and a numerical solution of Poisson's equation with both carriers gives the same value.

**Comparison and limits**

The peak field at 10¹⁷ cm⁻³ is 32 times F_I. The field exceeds F_I over 215 nm, which is more than the nominal depletion width. The reason is the tail beyond the nominal edge. There the charge density is approximately eN·eχ/kT, so χ decays over the Debye length √[ε₀εkT/(e²N)] = 13.6 nm. The ratio 25.85 mV/13.6 nm = 19 kV/cm sets the scale of the field there. The field itself is smaller and falls below F_I about 12 nm beyond the nominal edge.

The comparison depends on doping. At 10¹⁵ cm⁻³ the field exceeds F_I over only about 1100 nm of the 1715 nm depletion width. The peak is 11.7 kV/cm, 2.9 times F_I: enough to dissolve the exciton there in this model, with Γ = 3.8E_b, but not "far" above the scale.

The junction field is also not uniform. In the fully depleted region it changes by 16 kV/cm over one Bohr radius. Near the peak this is about 13 percent, and the conclusion stands. In the tails the field decays exponentially over the Debye length, which is only 1.16 a_B. It therefore varies strongly across the exciton, and the uniform-field widths cannot be applied point by point.

Real GaAs departs from the model in several ways. Its valence band is neither isotropic nor single. A light-hole mass of 0.08 m₀, with all else fixed, lowers F_I to 1.6 kV/cm. Screening by electrons alone, with ε = 10.9, would raise it to 6.8 kV/cm. The static value is the better choice because the optical phonon energy, roughly 36 meV, is 7.6 times E_b, so the lattice can follow the slow relative motion. Heavy and light holes mix inside the exciton, so the hole's inverse mass is closer to the band average γ₁/m₀, with γ₁ ≈ 7. That gives μ = 0.046 m₀, E_b = 3.7 meV and F_I = 2.5 kV/cm. The measured low-temperature binding energy of about 4.2 meV, put into F_I = 2E_b²/(eC), gives 3.2 kV/cm. The value 4.1 kV/cm is therefore probably high for real GaAs, and the tabulated widths are reached at correspondingly lower fields. All these values of F_I lie far below 131 kV/cm.

Temperature matters more for the exciton than for the field comparison. At 300 K, kT is 5.4 times E_b; the two are equal at 55 K. Thermal dissociation and broadening therefore act even without a field, and the calculated widths include neither. In the neutral regions at 10¹⁷ cm⁻³ the Debye length is 1.16 a_B, so free carriers screen the attraction strongly. With the potential −(C/r)exp(−r/L_D), where L_D is the Debye length, the binding energy falls to about 6 percent of E_b, roughly 0.3 meV. Static screening is only a rough picture, but it shows that the bound state is nearly gone there. The same holds in the tails: where the field has dropped to F_I, the electron density is already about 0.8N, so F_I is not the governing scale.

For the junction itself, Fermi statistics shift the n-side Fermi level by 2 meV, which is negligible beside 1.27 eV. The peak field is about a third of a rough avalanche field of 400 kV/cm. Tunnelling across the gap can be sized with a decay constant q that vanishes at both band edges, ħ²q²/(2m_e) = E(1 − E/E_g). With dx = dE/(eF) and E = E_g sin²t, the exponent is

2∫q dx = π√(2m_e) E_g^(3/2)/(4ħeF) = 132

at the depletion-formula peak of 134 kV/cm. At zero bias the two bands do not even overlap in energy, because eV_bi is below E_g, so this leakage is absent. Under a small reverse bias that makes them overlap, the large exponent keeps it negligible.

Device geometry can narrow the margin or change the verdict. An undoped layer 1 µm thick that took the whole 1.27 V would have an average field of 12.7 kV/cm, only about three times F_I. In a quantum well with the field across the layers, the barriers block the escape route assumed here, and F_I no longer sets the ionization field. For bulk GaAs junctions doped near 10¹⁷ cm⁻³ and held at zero or reverse bias, the bound exciton line should be left out of the high-field region. This does not license keeping it in the neutral regions, where screening nearly removes the binding. The attraction between electron and hole still shapes the continuum and need not be negligible. The numerical output below lists the main values used.

Numbers as computed

```
electron, hole, light-hole mass (m0): 0.067, 0.45, 0.08
static, high-frequency permittivity: 12.9, 10.9
gap: 1.42 eV; temperature: 300 K
reduced mass: 0.0583 m0
C = e^2/(4 pi eps0 eps): 0.1116 eV nm
hbar^2/m0: 0.07620 eV nm^2
binding energy, formula: 4.768 meV
binding energy, diagonalization: 4.768 meV
Bohr radius, formula: 11.706 nm
Bohr radius, diagonalization: 11.706 nm
F_I: 4.07 kV/cm = 4.07e+05 V/m
Coulomb field at a_B: 8.15 kV/cm
barrier top meets level at F_I/8: 0.509 kV/cm
F/F_I, field (kV/cm), width (meV), ionization time (ps):
  0.100, 0.407, 0.000736, 894
  0.125, 0.509, 0.00708, 93
  0.250, 1.018, 0.328, 2
  0.500, 2.037, 1.81, 0.364
  1.000, 4.073, 5.34, 0.123
width at F_I / binding energy: 1.12
N_c, N_v: 4.35e+17, 7.58e+18 cm^-3
intrinsic density: 2.15e+06 cm^-3
kT: 25.85 meV; kT/E_b: 5.42
temperature at which kT = E_b: 55.3 K
doping on each side: 1e+17 cm^-3
  built-in voltage: 1.270 V; depletion width: 190 nm
  peak field, depletion formula: 133.5 kV/cm
  peak field, full Poisson: 130.7 kV/cm
  full Poisson peak / F_I: 32.1
doping on each side: 1e+15 cm^-3
  built-in voltage: 1.032 V; depletion width: 1715 nm
  peak field, depletion formula: 12.0 kV/cm
  peak field, full Poisson: 11.7 kV/cm
  full Poisson peak / F_I: 2.9
width with field above F_I, 1e17 case: 215 nm
F_I with light hole: 1.59 kV/cm
F_I with high-frequency permittivity: 6.75 kV/cm
LO phonon energy (rough input): 36 meV; /E_b: 7.6
Debye length at 1e17 cm^-3: 13.6 nm; /a_B: 1.16
junction field change over a_B: 16.4 kV/cm
doping/N_c: 0.230; Fermi-level shift by degeneracy: 2.09 meV
band-to-band tunnelling exponent at peak: 132
avalanche field (rough input): 400 kV/cm; /peak: 3.1
```
